Counting the two-electron 1s states of a six-valley silicon donor

**The question**

A substitutional double donor in silicon is neutral when it holds two electrons. The conduction band has six equivalent valleys, at wavevectors ±k0 along x, y and z. Each valley i supplies one 1s orbital φi, and the six orbitals are taken as orthonormal. Each can hold spin up or spin down. The "1s manifold" is the set of all two-electron states built from these orbitals. Forces are spin-independent unless stated otherwise.

For numbers, use rough values in the regime of selenium. The singly ionized donor, with one electron, has levels −590 meV (a1, one orbital), −165 meV (t2, three orbitals) and −130 meV (e, two orbitals), measured from the conduction-band edge. Removing the first electron from the neutral donor costs 310 meV.

(a) How many two-electron states does the manifold contain?
(b) How many spin singlets and how many spin triplets are there? Treat n valleys first.
(c) What do electron repulsion and spin-orbit coupling do to these numbers?
(d) Derive the one-electron levels from the couplings between valleys, and find the couplings.
(e) Distribute the singlets and triplets over the configurations a1a1, a1t2, and so on.
(f) Find the orbital symmetry labels in the site group Td.
(g) How many states of the manifold can lie below the ionization threshold?
(h) Are the excited states that pass this test likely to be bound, and do they matter at 300 K?

**Answer (a): the total**

With n valleys there are 2n spin-orbitals. An antisymmetric two-electron state vanishes if both electrons occupy the same spin-orbital, and exchanging the two labels changes only its sign. The independent states are therefore the unordered pairs of different spin-orbitals:

N = 2n(2n − 1)/2 = n(2n − 1).

For n = 6 this is 6 × 11 = 66.

**Answer (b): singlets and triplets**

Let s1 and s2 be the two spins in units of ħ. Each has s² = 3/4, so the total spin obeys

S² = 3/2 + 2 s1·s2,
s1·s2 = s1z s2z + (s1+ s2− + s1− s2+)/2.

Acting on the product states, this gives

s1·s2 ↑↑ = (1/4) ↑↑,
s1·s2 ↑↓ = −(1/4) ↑↓ + (1/2) ↓↑,

and the same with all arrows reversed. The sum ↑↓ + ↓↑ thus has s1·s2 = 1/4, and the difference ↑↓ − ↓↑ has −3/4. Hence S² = 2, or S = 1, for the three symmetric spin states

↑↑, (↑↓ + ↓↑)/√2, ↓↓,

and S² = 0 for the antisymmetric state (↑↓ − ↓↑)/√2.

Expand any two-electron state in these four spin states, each multiplied by an orbital function. The whole must change sign when the electrons are exchanged. Since the four spin states are independent, this must hold term by term: the singlet carries a symmetric orbital function, and each triplet component an antisymmetric one.

The symmetric orbital functions are the n products φi(1)φi(2) and, for each pair i < j, the sum [φi(1)φj(2) + φj(1)φi(2)]/√2. The antisymmetric ones are the differences, one for each pair i < j. Therefore

number of singlets = n + n(n − 1)/2 = n(n + 1)/2,
number of triplets = n(n − 1)/2.

For six valleys there are 21 singlets and 15 triplets. A triplet is a multiplet of three states, so the numbers to add are 21 and 3 × 15 = 45, which give 66. In general,

n(n + 1)/2 + 3n(n − 1)/2 = (4n² − 2n)/2 = n(2n − 1),

in agreement with part (a).

Two limits help to read the result. For n = 1 there is one singlet and no triplet: two electrons in one orbital must have opposite spins. The triplets of the 1s manifold thus owe their existence to the valleys. For large n the fraction of states with S = 1 is

[3n(n − 1)/2]/[n(2n − 1)] → 3/4,

the value for two independent spins, because double occupation of one orbital becomes rare. For n = 6 the fraction is 45/66, or about 0.68.

**Answer (c): interactions**

A spin-independent Hamiltonian acts on the orbital functions alone. It treats the electrons alike, so it keeps a symmetric function symmetric and an antisymmetric one antisymmetric. Within the manifold it splits into a 21 × 21 block for singlets and a 15 × 15 block for triplets, and each eigenvalue of the second block occurs three times, once for each spin component. Repulsion and valley coupling shift and mix levels inside a block, but they cannot change its size. Without accidental or symmetry degeneracies there are 21 simple levels and 15 threefold ones. The symmetry of the donor makes some of them coincide, as part (f) shows.

Spin-orbit coupling is different. With L1 and L2 the orbital operators of the two electrons, write

L1·s1 + L2·s2 = (1/2)(L1 + L2)·(s1 + s2) + (1/2)(L1 − L2)·(s1 − s2).

The right side multiplies out to the left, since the cross terms L1·s2 and L2·s1 cancel. The operator s1 − s2 changes sign when the spins are exchanged, so it connects symmetric with antisymmetric spin states. The last term can therefore mix singlets and triplets. The total remains 66, but S is then an approximate label, useful while the mixing is weak.

**Answer (d): valley-orbit levels**

Let E0 be the energy of each valley orbital, −δ' the coupling between opposite valleys and −δ that between perpendicular ones. Order the valleys as +x, −x, +y, −y, +z, −z. Apply the matrix to vectors suggested by symmetry.

For a1, take (1, 1, 1, 1, 1, 1)/√6. Each valley has one opposite and four perpendicular partners, so

E(a1) = E0 − δ' − 4δ.

For t2, take (1, −1, 0, 0, 0, 0)/√2 and its copies along y and z. The opposite valley has the opposite sign, while the contributions to perpendicular valleys cancel:

E(t2) = E0 + δ'.

For e, take (1, 1, −1, −1, 0, 0)/2. In the +x row the opposite valley gives −δ' and the two y valleys give +2δ. In the z rows the sum is zero. Thus

E(e) = E0 − δ' + 2δ.

The second e vector, (1, 1, 1, 1, −2, −2)/√12, has the same energy: its x row gives −δ(1 + 1 − 2 − 2) = +2δ, and its z row gives −4δ, which is +2δ times the component −2.

The differences of the levels yield

δ = [E(e) − E(a1)]/6 = 460/6 = 76.67 meV,
δ' = δ − [E(e) − E(t2)]/2 = 76.67 − 17.5 = 59.17 meV,
E0 = E(t2) − δ' = −165 − 59.17 = −224.17 meV.

Three parameters, E0 and the two couplings, have been fitted to three levels, so this is a parametrization and not a prediction. The extra digits serve to reproduce the input levels.

**Answer (e): configurations**

The counting of part (b) applies to any shell of d orbitals: two electrons in it form d(d + 1)/2 singlets and d(d − 1)/2 triplets. If the electrons are in different shells, each of the d1d2 orbital pairs has one symmetric and one antisymmetric combination, hence one singlet and one triplet. This gives:

- a1a1: 1 singlet, 0 triplets
- a1t2: 3 singlets, 3 triplets
- a1e: 2 singlets, 2 triplets
- t2t2: 6 singlets, 3 triplets
- t2e: 6 singlets, 6 triplets
- ee: 3 singlets, 1 triplet

The columns add to 21 and 15. Repulsion can mix configurations of equal spin and symmetry, so these are labels of a basis. The totals do not depend on the mixing.

**Answer (f): symmetry labels**

With the donor as origin, the operations of Td permute the valley orbitals without extra phases. The character χ(g) is then the number of valleys left in place. In the order identity, C3, C2, mirror, S4, with class sizes 1, 8, 3, 6, 6, it is

χ(g) = 6, 0, 2, 2, 0.

The squares of these operations are the identity, C3, the identity, the identity and C2, so

χ(g²) = 6, 0, 6, 6, 2.

Let P exchange the two orbital labels. The projectors on symmetric and antisymmetric functions are (1 ± P)/2. The trace of g acting on both electrons is χ(g)². With P included it is Σij gij gji = χ(g²). The characters are therefore

χ±(g) = [χ(g)² ± χ(g²)]/2,
singlets: 21, 0, 5, 5, 1,
triplets: 15, 0, −1, −1, −1.

The irreducible characters, in the same class order, are

A1: 1, 1, 1, 1, 1
A2: 1, 1, 1, −1, −1
E: 2, −1, 2, 0, 0
T1: 3, 0, −1, −1, 1
T2: 3, 0, −1, 1, −1

A multiplicity is the sum over classes of size × irreducible character × χ±, divided by 24. For example, the singlets contain A1

(21 + 0 + 15 + 30 + 6)/24 = 3 times,

and the triplets contain T1

(45 + 0 + 3 + 6 − 6)/24 = 2 times.

The other sums go the same way, and the result is

singlets: 3A1 + 3E + T1 + 3T2,
triplets: A2 + E + 2T1 + 2T2.

The dimensions are 3 + 6 + 3 + 9 = 21 and 1 + 2 + 6 + 6 = 15. Barring accidents, a spin-independent Hamiltonian of full Td symmetry therefore has 10 distinct singlet energies and 6 distinct triplet energies. The numbers 21 and 15 count orbital states, not separate spectral lines.

**Answer (g): the ionization threshold**

After the first ionization one electron remains in a1 and the other is at rest at the band edge. The threshold is at −590 meV. Without repulsion the configurations have the energies

a1a1: 2 × (−590) = −1180 meV,
a1t2: −590 − 165 = −755 meV,
a1e: −590 − 130 = −720 meV,
t2t2: 2 × (−165) = −330 meV,
t2e: −165 − 130 = −295 meV,
ee: 2 × (−130) = −260 meV.

The first three lie below threshold. They contain 6 singlets and 5 triplets, which is 6 + 15 = 21 states. This 21 is a number of states and agrees with the number of singlets by coincidence.

Now add the repulsion V, whose expectation value is positive in every state. The k-th eigenvalue of a Hamiltonian is the smallest value, over all k-dimensional subspaces, of the largest expectation value in the subspace. Adding V raises every expectation value, so it cannot lower the k-th eigenvalue. The 22nd eigenvalue is −330 meV without repulsion, so with repulsion it is still at least 260 meV above threshold. At most 21 states of the manifold can lie below threshold, and at least 45 lie in the energy range of the continuum, where they can lose an electron if the coupling permits.

This is an upper bound on a number, not a proof that 21 states are bound. The neutral ground state lies at −590 − 310 = −900 meV. If it is read as pure a1a1, the repulsion in it is 1180 − 900 = 280 meV. If a1t2 had the same repulsion, it would lie at −755 + 280 = −475 meV, above threshold. That figure borrows the repulsion of two compact orbitals. The weakly bound t2 and e orbitals are more extended than a1, so their repulsion with the inner electron is smaller. The state a1t2 is below threshold if that repulsion is under 165 meV, and a1e if it is under 130 meV.

The argument can also be silent. For a phosphorus donor carrying an extra electron, the rough one-electron levels are −45, −34 and −33 meV. Even ee, at −66 meV without repulsion, is then below the threshold of −45 meV. The bound excludes nothing, although the count of 66 is unchanged, and it does not show that the excited states are bound.

**Answer (h): the outer electron and temperature**

Let the inner electron stay in the compact a1 orbital. The outer one, in t2 or e, then sees a net charge of about +1. In each valley its mass is ml = 0.92 m0 along the valley axis and mt = 0.19 m0 across it, and the permittivity is ε = 11.7 (rough values). Take the normalized trial envelope

F = exp(−R)/√(πa²b), R² = (x² + y²)/a² + z²/b², with a > b.

In scaled coordinates F is spherical. Since ∂F/∂x = −x F/(a²R), and the mean of x²/(a²R²) is 1/3, the mean of (∂F/∂x)² is 1/(3a²), and similarly for y and z. For the potential, r = R√[a² − (a² − b²)μ²], where μ is the cosine of the polar angle in scaled coordinates. The mean of 1/R is 1, and the average over μ gives an arcsine. With C = e²/(4πε0ε),

E(a, b) = (ħ²/2)[2/(3mt a²) + 1/(3ml b²)] − C arcsin(√(a² − b²)/a)/√(a² − b²).

The minimum lies at a = 2.44 nm and b = 1.40 nm, with a binding energy of 29.6 meV. A spherical trial with a = b gives 25.7 meV, so for fixed masses and permittivity the anisotropic shape adds about 4 meV.

The excited states a1t2 and a1e then lie near −590 − 30 = −620 meV, below threshold, and about 310 − 30 = 280 meV above the ground state. This supports the view that all 20 excited states allowed by part (g) are bound. It is not a proof, because the attraction of the donor core beyond the Coulomb potential, the incomplete screening by an inner orbital of finite size and the exchange energy are left out. Incomplete screening alone adds 2 to 7 meV of binding for an inner radius of 0.28 to 0.55 nm. Together with the core attraction it lowers a1t2 and a1e by unequal amounts of the order of 10 meV, so −620 and 280 meV are good only to about that.

For two different orbitals u and v, the functions [u(1)v(2) ± v(1)u(2)]/√2 of part (b) have the repulsion J ± K. Here J is the repulsion between the densities |u|² and |v|², and the exchange energy K = ∫∫ u*(1)v(1) [e²/(4πε0 r12)] v*(2)u(2) comes from the cross terms. It places the singlet at +K and the triplet at −K relative to their mean. For a1t2 the smooth part of the product of the two orbitals cancels, because t2 has opposite signs in opposite valleys of equal shape. What remains oscillates at the wavevectors Q between valleys. With amplitudes cQ = ±1/√12, two terms have Q² = 4k0² and eight have Q² = 2k0²:

Σ cQ² k0²/Q² = (2/12)/4 + (8/12)/2 = 3/8.

By Poisson's equation, a density that varies as exp(iQ·r) under a smooth envelope has a Coulomb potential of [e²/(4πε0)] 4π/Q² times that density. Terms with different Q average out in the integral for K. Each Q therefore contributes [e²/(4πε0)] 4πcQ²/Q² times the integral of |Fa|²|F|², where Fa is the normalized inner envelope. Since |F|² is largest at the donor, this integral is at most |F(0)|². It approaches that value for an inner orbital much smaller than the outer one, yet smooth on the scale 1/Q. A finite inner radius lowers it, so the following is an estimate from above within this model:

K ≈ 4π [e²/(4πε0)] (3/8)(1/k0²)|F(0)|².

With k0 = 9.84 nm⁻¹ and |F(0)|² = 1/(πa²b) = 0.0384 nm⁻³, the splitting 2K is 5.4 meV unscreened and 0.46 meV with the full static screening. Both are small beside 29.6 meV. The estimate omits the lattice-periodic parts of the Bloch functions, and it does not cover a1e, where the smooth part need not cancel.

At 300 K, kT = 25.85 meV. Relative to the single ground state, the 20 excited 1s states have the weight

20 exp(−280/25.85) ≈ 4 × 10⁻⁴.

Within the 1s manifold, the neutral donor thus has an effective degeneracy of about 1.0004. The last digit is uncertain: 10 to 20 meV more binding would raise the weight to between 6 and 9 × 10⁻⁴. Occupation statistics at this temperature should use about 1, not 66. Other excited orbitals, such as 2s and 2p, are not included in this weight. The effective-mass levels bound by more than 5 meV add about 1 × 10⁻³, more than the 1s term but still small beside 1.

**Comparison with selenium in silicon**

Selenium is a real double donor of this kind, with roughly 0.3 eV needed to remove the first electron and 0.6 eV for the second, so the inputs are in its normal range. The assumption that fails most clearly is that of fixed, common orbitals. The figure of −475 meV for a1t2 gives the outer electron the repulsion of two compact a1 orbitals, while the figure of about −620 meV gives it a wide orbital of its own. Most of the 145 meV between them reflects the difference in size between a1 and t2. In a model with a short-range core fitted to the −165 meV level and an inner radius of 0.28 to 0.55 nm, the t2 orbital of the ion, held fixed, has a repulsion of about 120 to 150 meV. This already places the state below threshold, and letting the orbital spread further lowers it by only 10 to 26 meV. For a1t2 and a1e the count of singlets and triplets survives, since the outer orbital is replaced by one of the same symmetry. For two electrons in the same shell, separate inner and outer orbitals would allow additional states outside the 1s manifold. Spin-orbit coupling in selenium has not been sized here. The computed values are collected in the numerical output below.

Computed results

```
Two-electron 1s states, six valleys: 66
Spin singlets: 21
Spin triplets (multiplets): 15
States inside the triplets: 45
Rough level a1 of ionized donor: -590 meV, dimension 1
Rough level t2 of ionized donor: -165 meV, dimension 3
Rough level e of ionized donor: -130 meV, dimension 2
Rough first ionization energy: 310 meV
Perpendicular-valley coupling delta: 76.67 meV
Opposite-valley coupling delta': 59.17 meV
Valley centre energy E0: -224.17 meV
Configuration: singlets, triplets, energy without repulsion
  a1 a1: 1, 0, -1180 meV
  a1 t2: 3, 3, -755 meV
  a1 e: 2, 2, -720 meV
  t2 t2: 6, 3, -330 meV
  t2 e: 6, 6, -295 meV
  e e: 3, 1, -260 meV
Td content (one): A1: 1, A2: 0, E: 1, T1: 0, T2: 1
Td content (singlet): A1: 3, A2: 0, E: 3, T1: 1, T2: 3
Td content (triplet): A1: 0, A2: 1, E: 1, T1: 2, T2: 2
Ionization threshold: -590 meV
Most states that can lie below threshold: 21
  of these, singlets: 6 and triplets: 5
States left in the continuum, at least: 45
t2 t2 above threshold by at least: 260 meV
Rough masses: 0.92 and 0.19 m0; permittivity 11.7
Outer-orbit radii a, b: 2.44, 1.40 nm
Outer-electron binding, ellipsoid: 29.6 meV
Outer-electron binding, sphere: 25.7 meV
Estimated a1 t2 and a1 e excitation: 280 meV
Rough valley wavevector k0: 9.84 1/nm
Valley sum in exchange: 0.375
Outer density at the core: 0.0384 1/nm^3
Singlet-triplet splitting 2K, unscreened: 5.4 meV
Singlet-triplet splitting 2K, screened: 0.46 meV
kT at 300 K: 25.85 meV
Excited 1s weight relative to ground: 3.9e-04
Effective degeneracy, neutral centre: 1.0004
```
